# Spin-orbit correction to the scalar-relativistic band gap of GaAs

## Problem

A scalar-relativistic band calculation keeps the relativistic corrections that do not involve spin (the mass-velocity and Darwin terms) and omits spin-orbit coupling. For a zincblende semiconductor such as GaAs it gives, at the zone centre Γ,

- a valence top made of three degenerate orbitals \(X, Y, Z\), which transform like \(x, y, z\) under the symmetry operations of the crystal; with spin, this is six states;
- a conduction minimum made of one orbital \(s\), unchanged by all these operations; with spin, this is two states.

Spin-orbit coupling is now added to first order, with the geometry, functional and electron density held fixed. It splits the six valence states into a quartet and a doublet. The split-off energy \(\Delta\) is the quartet energy minus the doublet energy, and in GaAs it is positive. Its measured size, roughly 0.34 eV, is taken as input. "Gap" means the direct gap at Γ.

(a) Show that symmetry leaves one unknown constant in the 6×6 coupling matrix.

(b) Find the shifts of the quartet and the doublet as fractions of \(\Delta\).

(c) Find the first-order shift of the conduction minimum.

(d) By how much does the coupling change the GaAs gap?

Formulas are in Hartree atomic units (\(\hbar=m=e=1\), \(c=1/\alpha\), with \(\alpha\) the fine-structure constant). Band energies are quoted in eV.

## Hints

1. Write the coupling as \(H_{so}=\sum_k A_kS_k\), where \(A_k\) acts on the orbitals and \(S_k\) is the spin. At Γ the orbitals can be chosen real. What does that imply for the matrix elements of \(A_k\), which change sign under time reversal?
2. Use the half-turn about \(z\) and the rotation that takes \(x\to y\to z\to x\). Under rotations, \(A_k\) turns like a vector.
3. Compare the result with the matrices of an angular momentum of length one, and square \(\mathbf J=\mathbf L+\mathbf S\).
4. For (c), ask which numbers are both real and imaginary.

## Solution

### (a) The form of the coupling

For an electron in a potential \(V\),

\[
H_{so}=\frac{1}{2c^2}(\nabla V\times\mathbf p)\cdot\mathbf S ,\qquad
\mathbf A=\frac{1}{2c^2}\,\nabla V\times\mathbf p .
\]

The operator \(\mathbf A\) is Hermitian and contains one factor \(\mathbf p=-i\nabla\). Between real orbitals its matrix elements are therefore imaginary. An imaginary Hermitian matrix is antisymmetric, so

\[
\langle X|A_k|X\rangle=0,\qquad \langle X|A_k|Y\rangle=-\langle Y|A_k|X\rangle ,
\]

and likewise for the other orbitals. Each \(A_k\) has at most three independent elements, one for each of the pairs \(XY\), \(YZ\) and \(ZX\).

The half-turn about \(z\) changes the sign of \(X\) and \(Y\) and leaves \(Z\) and \(A_z\) alone. Hence \(\langle X|A_z|Z\rangle\) and \(\langle Y|A_z|Z\rangle\) equal their own negatives and vanish. What remains of \(A_z\) is one imaginary number, written as

\[
\langle X|A_z|Y\rangle=-i\lambda ,\qquad \lambda\ \text{real}.
\]

The rotation \(x\to y\to z\to x\) turns this element into \(\langle Y|A_x|Z\rangle\) and then into \(\langle Z|A_y|X\rangle\), so these have the same value. Half-turns about \(x\) and \(y\) remove the other elements of \(A_x\) and \(A_y\). In short,

\[
(A_k)_{ij}=-i\lambda\,\varepsilon_{kij}=\lambda\,(L_k)_{ij},
\]

where \((L_k)_{ij}=-i\varepsilon_{kij}\) are the matrices of an angular momentum \(L=1\) in the basis \(x,y,z\). As a check of sign, \(L_z=-i(x\partial_y-y\partial_x)\) turns \(y\) into \(-ix\), so its \(xy\) element is \(-i\). Within the six states,

\[
H_{so}=\lambda\,\mathbf L\cdot\mathbf S .
\]

The orbitals need not be pure atomic p functions. Any admixture allowed by symmetry changes the value of \(\lambda\), not the form of the matrix. Symmetry does not fix the sign of \(\lambda\) either.

### (b) The level shifts

With \(\mathbf J=\mathbf L+\mathbf S\), and because \(\mathbf L\) and \(\mathbf S\) commute,

\[
\mathbf J^2=\mathbf L^2+\mathbf S^2+2\,\mathbf L\cdot\mathbf S
\;\Rightarrow\;
\mathbf L\cdot\mathbf S=\tfrac12\left[j(j+1)-2-\tfrac34\right],
\]

since \(L(L+1)=2\) and \(S(S+1)=3/4\). The two possible values of \(j\) give

\[
j=\tfrac32:\ \tfrac12\left[\tfrac{15}{4}-\tfrac{11}{4}\right]=\tfrac12\ \ (4\text{ states}),
\qquad
j=\tfrac12:\ \tfrac12\left[\tfrac34-\tfrac{11}{4}\right]=-1\ \ (2\text{ states}).
\]

The quartet moves by \(\lambda/2\) and the doublet by \(-\lambda\). Their separation is

\[
\Delta=\frac{\lambda}{2}-(-\lambda)=\frac{3\lambda}{2}
\quad\Rightarrow\quad \lambda=\frac{2\Delta}{3},
\]

and the shifts are

\[
\delta E_{3/2}=+\frac{\Delta}{3},\qquad \delta E_{1/2}=-\frac{2\Delta}{3}.
\]

The sum over states is \(4(\Delta/3)-2(2\Delta/3)=0\), as it must be, because \(\mathbf L\cdot\mathbf S\) has zero trace. To first order in the coupling, the scalar-relativistic level is thus the mean of the six split levels. Four states rise and two fall, so the four move half as far as the two. This is the origin of the one third.

For \(\Delta>0\) the quartet is the new valence top. If \(\lambda\) were negative, the doublet would be on top, and the top would rise by \(|\lambda|=2|\Delta|/3\) instead.

### (c) The conduction minimum

The first-order shift needs \(\langle s|A_k|s\rangle\). With a real orbital this number is imaginary, and as the expectation value of a Hermitian operator it is real. It is therefore zero, for each \(k\) and both spins.

The conduction level lies close above the valence top, so a coupling between the two could matter in second order. That coupling vanishes as well. Write \(X_j\) for the valence orbital that transforms like the coordinate \(j\). For \(k\ne j\), the half-turn about axis \(k\) leaves \(s\) and \(A_k\) alone and reverses \(X_j\), so \(\langle s|A_k|X_j\rangle=0\). For \(k=j=z\), use the mirror that exchanges \(x\) and \(y\). It leaves \(s\) and \(Z\) unchanged but reverses \(A_z\), because \(\nabla V\times\mathbf p\) is a cross product and its component lying in a mirror plane changes sign. Hence \(\langle s|A_z|Z\rangle=0\), and the cases \(k=j=x,y\) follow by rotation.

### (d) The gap

The conduction edge stays and the valence edge rises, so

\[
E_g^{\text{with coupling}}=E_g^{\text{scalar}}-\frac{\Delta}{3}.
\]

For GaAs,

\[
\delta E_{3/2}=\frac{0.34}{3}\ \text{eV}=0.113\ \text{eV},\qquad
\delta E_{1/2}=-\frac{2\times0.34}{3}\ \text{eV}=-0.227\ \text{eV}.
\]

The gap falls by about 0.11 eV. Since the input is a rough value, two figures are all the result deserves.

This matters when a functional is judged by its gap. A scalar-relativistic GaAs gap should be lowered by 0.11 eV before it is compared with a measured gap, which contains the coupling. If a mixing parameter is tuned until the scalar gap itself equals the measured one, adding the coupling afterwards leaves the gap about 0.11 eV too small. The subtraction does not repair the error of the functional, and it must not be made if the calculation already includes spin-orbit coupling.

## Variation 1: the hydrogen 2p level

**Question.** Does the \(j=3/2\) level of hydrogen lie \(\Delta/3\) above the scalar-relativistic 2p level?

**Solution.** In a central potential \(\nabla V\times\mathbf p=(V'/r)\,\mathbf L\), so \(\lambda=(\alpha^2/2)\langle V'/r\rangle\). Here \(V=-1/r\) and \(V'/r=1/r^3\). The 2p radial density \(r^4e^{-r}/24\) gives \(\langle r^{-3}\rangle=1/24\), \(\langle r^{-2}\rangle=1/12\) and \(\langle r^{-1}\rangle=1/4\). Hence

\[
\lambda=\frac{\alpha^2}{48},\qquad \Delta=\frac{3\lambda}{2}=\frac{\alpha^2}{32}=1.664\times10^{-6}\ \text{hartree}.
\]

The Darwin term vanishes because a p function is zero at the nucleus. The mass-velocity term \(-\alpha^2p^4/8\), with \(p^2/2=E-V\) and \(E=-1/8\), gives

\[
-\frac{\alpha^2}{2}\left\langle\left(E+\frac1r\right)^2\right\rangle
=-\frac{\alpha^2}{2}\left(\frac1{64}-\frac1{16}+\frac1{12}\right)=-\frac{7\alpha^2}{384}.
\]

The Dirac energy of hydrogen, expanded to order \(\alpha^2\), is

\[
E_{nj}=-\frac1{2n^2}-\frac{\alpha^2}{2n^3(j+\frac12)}+\frac{3\alpha^2}{8n^4}.
\]

For \(n=2\), \(j=3/2\) the correction is \(-\alpha^2/32+3\alpha^2/128=-\alpha^2/128\). Its height above the scalar level is

\[
-\frac{3\alpha^2}{384}+\frac{7\alpha^2}{384}=\frac{\alpha^2}{96}=\frac{\Delta}{3}=5.547\times10^{-7}\ \text{hartree}.
\]

The answer is yes, to this order in \(\alpha\). The reference level for the one-third rule is the scalar-relativistic one, which already contains the mass-velocity shift.

## Variation 2: two unlike atoms

**Question.** How far does mixing with higher p states disturb the rule in a simple zincblende model?

**Solution.** Take round parameters that stand for no particular material: p levels at 1.0 eV (anion) and 4.0 eV (cation), atomic splittings \(\Delta_a=0.40\) eV and \(\Delta_c=0.20\) eV, and nearest-neighbour p couplings of 3.0 eV (σ) and −0.7 eV (π). Each of the four bonds has \(n_x^2=1/3\), so at Γ equal p orbitals couple by

\[
U=4\left(\frac{3.0}{3}-\frac{2\times0.7}{3}\right)\text{eV}=2.13\ \text{eV}.
\]

Couplings between different p orbitals, and between s and p, cancel in the sum over bonds. The p levels are \(2.5\pm\sqrt{1.5^2+U^2}=2.5\pm2.61\) eV, a distance \(G=5.22\) eV apart. The lower one, the valence top, has the weights

\[
w_a=\frac12\left(1+\frac{1.5}{2.61}\right)=0.788,\qquad w_c=0.212 .
\]

To first order the splitting is the weighted mean

\[
\Delta_1=w_a\Delta_a+w_c\Delta_c=0.3575\ \text{eV}.
\]

Let \(g=1/3\) for the quartet and \(g=-2/3\) for the doublet. The atomic shifts \(g\Delta_a\) and \(g\Delta_c\) differ, which couples the lower and upper p states by an element of size \(|g|\sqrt{w_aw_c}\,(\Delta_a-\Delta_c)\). In second order each valence level is pushed down by

\[
g^2\kappa,\qquad \kappa=\frac{w_aw_c(\Delta_a-\Delta_c)^2}{G}=1.3\ \text{meV}.
\]

The quartet then rises by \(\Delta_1/3-\kappa/9\), while the full splitting is \(\Delta=\Delta_1-\kappa/9+4\kappa/9=\Delta_1+\kappa/3\). Therefore

\[
\delta E_{3/2}-\frac{\Delta}{3}=-\frac{\kappa}{9}-\frac{\kappa}{9}=-\frac{2\kappa}{9}\approx-0.3\ \text{meV}.
\]

Numerical diagonalization of the model agrees: the splitting is 0.3579 eV, one third of it is 0.1193 eV, and the valence top rises by 0.1190 eV. With s levels at −8.0 eV (anion) and −3.0 eV (cation), coupled by −1.6 eV per bond, the gap falls from 1.479 eV to 1.360 eV. The deviation is about 0.2% of the rise. By the formula for \(\kappa\), it is quadratic in the coupling strength, and it vanishes if the two atomic splittings are equal. The figure belongs to this model, which has no d states, and is not an error estimate for GaAs.
